# Why silicon vapour can deposit as an amorphous solid: test program

```python
"""Amorphous silicon from vapour: permission by thermodynamics, choice by kinetics.

Result under test: condensation as amorphous solid lowers the free energy
exactly when supersaturation d_mu = mu_vapour - mu_crystal exceeds the
amorphous excess d_g = mu_amorphous - mu_crystal. The crystal is always lower,
so trapping of disorder depends on ordering rate against burial rate.
Units: eV, angstrom (A), K, s; silicon vapour pressures are eV/A^3
inside, Torr in print; the silane part works in Torr and standard pressures.
Material inputs are rough typical values; the ordering barrier is a model value.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

KB = C.k / C.e
MASS = 28.0855 * C.atomic_mass
TORR = C.torr / C.e * 1e-30          # one Torr in eV/A^3
P0_TORR = C.bar / C.torr             # standard pressure in Torr

E_COH, THETA, WEIGHT = 4.6, 640.0, 9.0   # eV, K, electronic weight of atom
DH, DS = 0.12, 0.2 * KB                  # amorphous excess enthalpy, entropy
OMEGA = 20.0                             # volume per atom, A^3
T_SUB, SPEED = 500.0, 1.0                # K, A/s
NU, BARRIER, PATCH = 1e13, 2.4, 10       # 1/s, eV, atoms ordering together
FRONT0, FRONT_Q = 5e16, 2.7              # A/s, eV: crystallisation front
R_H, R_S = 0.3, 0.9e-3                   # silane: heat released, entropy gain
T_CVD, SPEED_CVD, P_SIL, P_HYD = 800.0, 0.3, 0.2, 0.02  # K, A/s, Torr, Torr
SIGMA_EXTRA = 0.1                        # surface + interface cost, eV/A^2
T_SOURCE = 1800.0                        # temperature of evaporation source, K
LAYER = OMEGA ** (1 / 3)


def wavelength(T):
    return C.h / np.sqrt(2 * np.pi * MASS * C.k * T) * 1e10


def debye_part(T):
    x = THETA / T
    integral = quad(lambda t: t**3 / np.expm1(t) if t > 0 else 0.0, 0, x)[0]
    return KB * T * (3 * np.log(-np.expm1(-x)) - 3 * integral / x**3)


def mu_crystal(T):
    return -E_COH + debye_part(T)


def excess(T):
    return DH - T * DS


def p_crystal(T):
    return KB * T * WEIGHT / wavelength(T)**3 * np.exp(mu_crystal(T) / (KB * T))


def p_amorphous(T):
    return p_crystal(T) * np.exp(excess(T) / (KB * T))


def flux(p, T):                      # atoms per A^2 per s
    return p * C.e * 1e30 / np.sqrt(2 * np.pi * MASS * C.k * T) * 1e-20


def pressure_for_speed(speed, T):
    return speed / OMEGA / flux(1.0, T)


def supersaturation(p, T):
    return KB * T * np.log(p / p_crystal(T))


def gas_free_energy(N, V, T):        # in units of kT, from Z = q^N / N!
    return -N * np.log(WEIGHT * V / wavelength(T)**3) + gammaln(N + 1.0)


def order_rate(T, barrier=BARRIER):
    return NU * np.exp(-barrier / (KB * T))


def trapped(T, speed=SPEED, barrier=BARRIER):
    return np.exp(-order_rate(T, barrier) * LAYER / speed)


def trapped_master(T, speed=SPEED, barrier=BARRIER):
    k = order_rate(T, barrier)
    back = k * np.exp(-PATCH * excess(T) / (KB * T))
    return expm(np.array([[-k, back], [k, -back]]) * LAYER / speed)[0, 0]


def crossover(barrier=BARRIER, speed=SPEED):
    return barrier / (KB * np.log(NU * LAYER / speed / np.log(2)))


def front(T):
    return FRONT0 * np.exp(-FRONT_Q / (KB * T))


def silane_drive(ps, ph, T):         # pressures in Torr
    return R_H + T * R_S + KB * T * np.log(ps * P0_TORR / ph**2)


def hydrogen_stop(ps, T, cost):      # hydrogen pressure where drive = cost
    return np.sqrt(ps * P0_TORR * np.exp((R_H + T * R_S - cost) / (KB * T)))


# Vibrational free energy: Debye formula against a direct integral over modes.
for T in (300.0, 500.0, 1300.0):
    modes = quad(lambda u: 9 * u**2 * np.log(-np.expm1(-THETA * u / T))
                 if u > 0 else 0.0, 0, 1)[0]
    assert abs(KB * T * modes - debye_part(T)) < 1e-8

# Translation: explicit sum over levels of a box; edge error is wavelength/2L.
L = 200.0
n = np.arange(1, 20001)
levels = C.h**2 * n**2 / (8 * MASS * (L * 1e-10)**2)
q_sum = np.exp(-levels / (C.k * T_SUB)).sum()
assert abs(q_sum * wavelength(T_SUB) / L - 1) < 1e-3

# Vapour pressure over amorphous solid: minimum free energy of a closed box.
T_BOX, V_BOX = 1300.0, 1e20
N = np.arange(1, 400001, dtype=float)
gas = gas_free_energy(N, V_BOX, T_BOX)
kt_box = KB * T_BOX
mu_a_box = mu_crystal(T_BOX) + excess(T_BOX)
N_min = N[np.argmin(gas - N * mu_a_box / kt_box)]
p_box = N_min * kt_box / V_BOX
assert 1000 < N_min < 390000
assert abs(p_box / p_amorphous(T_BOX) - 1) < 1e-3

# Three regimes: free energy change when one atom leaves the gas for a solid.
pc, pa = p_crystal(T_BOX), p_amorphous(T_BOX)
for p, signs in ((0.5 * pc, (1, 1)), (np.sqrt(pc * pa), (-1, 1)),
                 (2 * pa, (-1, -1))):
    count = round(p * V_BOX / kt_box)
    leave = (gas_free_energy(count - 1, V_BOX, T_BOX)
             - gas_free_energy(count, V_BOX, T_BOX))
    found = tuple(int(np.sign(leave + mu / kt_box))
                  for mu in (mu_crystal(T_BOX), mu_a_box))
    assert found == signs

# Free energy released per atom in the worked example, by the same removal.
kt = KB * T_SUB
p_eff = pressure_for_speed(SPEED, T_SUB)
d_mu, d_g = supersaturation(p_eff, T_SUB), excess(T_SUB)
V = 1000 * kt / p_eff
change = kt * (gas_free_energy(999, V, T_SUB) - gas_free_energy(1000, V, T_SUB))
change += mu_crystal(T_SUB) + d_g
assert abs(change + d_mu - d_g) < 1e-6 and change < 0

# Flux from the Maxwell velocity distribution; net growth, both signs.
mean_v = quad(lambda s: s * np.exp(-s**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
v_box = mean_v * np.sqrt(C.k * T_BOX / MASS) * 1e10
for ratio in (1.5, 4.0):
    p = ratio * pc
    direct = v_box * (p - p_box) / kt_box
    drive = supersaturation(p, T_BOX) - excess(T_BOX)
    formula = flux(p, T_BOX) * (1 - np.exp(-drive / kt_box))
    assert abs(direct - formula) < 2e-3 * flux(p, T_BOX)
    assert np.sign(direct) == np.sign(drive)

# Trapping: one-way formula against the reversible master equation.
for T in (500.0, 800.0, 900.0, 950.0):
    assert abs(trapped(T) - trapped_master(T)) < 1e-4
T_half = brentq(lambda T: trapped_master(T) - 0.5, 600, 1200)
assert abs(T_half - crossover()) < 0.05

# Same temperature, flux, d_mu and d_g; only the ordering barrier differs.
f_easy = trapped_master(T_half, barrier=BARRIER - 0.2)
f_hard = trapped_master(T_half, barrier=BARRIER + 0.2)
drive_half = (supersaturation(pressure_for_speed(SPEED, T_half), T_half)
              - excess(T_half))
assert drive_half > 0 and f_easy < 0.01 and f_hard > 0.9

# Silane: minimum Gibbs energy of SiH4 -> Si(amorphous) + 2 H2 at fixed total
# pressure. A formal high pressure keeps both gases present in the ideal model.
kt_cvd, g_cvd = KB * T_CVD, excess(T_CVD)
d0 = (R_H + T_CVD * R_S) / kt_cvd
P_total = np.exp(d0 - g_cvd / kt_cvd)        # in standard pressures


def gibbs(x):
    total = 1 + x
    return ((1 - x) * (d0 + np.log((1 - x) * P_total / total))
            + 2 * x * np.log(2 * x * P_total / total) + x * g_cvd / kt_cvd)


x = minimize_scalar(gibbs, bounds=(1e-6, 1 - 1e-6), method="bounded",
                    options={"xatol": 1e-10}).x
ps_min = (1 - x) / (1 + x) * P_total * P0_TORR
ph_min = 2 * x / (1 + x) * P_total * P0_TORR
assert 0.01 < x < 0.99
assert abs(silane_drive(ps_min, ph_min, T_CVD) - g_cvd) < 1e-5
assert abs(hydrogen_stop(ps_min, T_CVD, g_cvd) / ph_min - 1) < 1e-4

# Formal temperature limits: equilibrium pressure reaches the effective one.
limit_c, limit_a = [brentq(lambda T: np.log(pressure_for_speed(SPEED, T) / f(T)),
                           700, 2500) for f in (p_crystal, p_amorphous)]
assert T_half < limit_a < limit_c
T_front = brentq(lambda T: np.log(front(T) / SPEED), 400, 1500)

# Neglected effects for the numbers of the example.
h_min = SIGMA_EXTRA * OMEGA / (d_mu - d_g)
assert h_min < LAYER
heat = SPEED / OMEGA * 1e20 * E_COH * C.e    # W/m^2, from cohesive energy alone
warming = heat / (4 * C.sigma * T_SUB**3)
years = 1000 / front(T_SUB) / C.year
drive_cvd = silane_drive(P_SIL, P_HYD, T_CVD)
assert drive_cvd > g_cvd

print("INPUTS (rough typical or model values)")
print(f"cohesive energy {E_COH:.1f} eV; Debye temperature {THETA:.0f} K")
print(f"electronic weight {WEIGHT:.0f}; atomic volume {OMEGA:.0f} A^3")
print(f"amorphous excess: enthalpy {DH:.2f} eV, entropy {DS/KB:.1f} k_B")
print(f"substrate {T_SUB:.0f} K; growth speed {SPEED:.1f} A/s")
print(f"ordering: attempts {NU:.0e} 1/s, barrier {BARRIER:.1f} eV, "
      f"patch {PATCH} atoms")
print(f"front: prefactor {FRONT0:.0e} A/s, barrier {FRONT_Q:.1f} eV")
print("EVAPORATED SILICON")
print(f"thermal energy kT {kt:.4f} eV; wavelength {wavelength(T_SUB):.3f} A")
print(f"crystal chemical potential {mu_crystal(T_SUB):.3f} eV")
print(f"vapour chemical potential {mu_crystal(T_SUB)+d_mu:.3f} eV")
print(f"arrival flux {SPEED/OMEGA:.3f} atoms/(A^2 s)")
print(f"effective pressure {p_eff/TORR:.2e} Torr")
print(f"equilibrium pressure, crystal {p_crystal(T_SUB)/TORR:.2e} Torr")
print(f"equilibrium pressure, amorphous {p_amorphous(T_SUB)/TORR:.2e} Torr")
print(f"pressure ratio amorphous/crystal {np.exp(d_g/kt):.1f}")
print(f"supersaturation {d_mu:.3f} eV = {d_mu*C.e*C.N_A/1000:.0f} kJ/mol")
print(f"amorphous excess {d_g:.3f} eV = {d_g*C.e*C.N_A/1000:.1f} kJ/mol")
print(f"free energy released as amorphous {d_mu-d_g:.3f} eV")
print(f"formal temperature limit, amorphous {limit_a:.0f} K")
print(f"formal temperature limit, crystal {limit_c:.0f} K")
print("BOX TEST")
print(f"at {T_BOX:.0f} K, amorphous pressure: box {p_box/TORR:.4e} Torr, "
      f"formula {pa/TORR:.4e} Torr")
print("KINETIC CHOICE")
print(f"layer thickness {LAYER:.2f} A; burial time {LAYER/SPEED:.2f} s")
print(f"ordering rate at {T_SUB:.0f} K {order_rate(T_SUB):.2e} 1/s")
print(f"ordering probability before burial at {T_SUB:.0f} K "
      f"{-np.expm1(-order_rate(T_SUB)*LAYER/SPEED):.1e}")
print(f"half-trapping temperature {T_half:.0f} K")
print(f"same for barriers {BARRIER-0.2:.1f} and {BARRIER+0.2:.1f} eV: "
      f"{crossover(BARRIER-0.2):.0f} and {crossover(BARRIER+0.2):.0f} K")
print(f"net amorphous drive at {T_half:.0f} K {drive_half:.3f} eV")
print(f"disordered fraction there, barrier {BARRIER-0.2:.1f} eV: {f_easy:.1e}")
print(f"disordered fraction there, barrier {BARRIER+0.2:.1f} eV: {f_hard:.3f}")
print(f"disordered fraction there at 10 A/s: {trapped(T_half, 10.0):.3f}")
print("SILANE DEPOSITION")
print(f"heat released {R_H:.1f} eV; entropy gain {R_S*1000:.1f} meV/K")
print(f"{T_CVD:.0f} K, silane {P_SIL:.2f} Torr, hydrogen {P_HYD:.2f} Torr, "
      f"{SPEED_CVD:.1f} A/s")
print(f"standard drive {R_H+T_CVD*R_S:.3f} eV; pressure term "
      f"{drive_cvd-R_H-T_CVD*R_S:.3f} eV")
print(f"supersaturation {drive_cvd:.3f} eV; amorphous excess {g_cvd:.3f} eV")
print(f"hydrogen that stops amorphous {hydrogen_stop(P_SIL,T_CVD,g_cvd):.2e} Torr")
print(f"hydrogen that stops crystal {hydrogen_stop(P_SIL,T_CVD,0):.2e} Torr")
print(f"disordered fraction at burial {trapped(T_CVD, SPEED_CVD):.3f}")
print("NEGLECTED EFFECTS")
print(f"surface and interface cost {SIGMA_EXTRA:.1f} eV/A^2: "
      f"{SIGMA_EXTRA*OMEGA/LAYER:.2f} eV per atom in one layer")
print(f"thickness repaying that cost {h_min:.2f} A")
print(f"electronic weight: supersaturation higher by at most "
      f"{kt*np.log(WEIGHT):.3f} eV")
print(f"hot beam from {T_SOURCE:.0f} K: extra kinetic energy "
      f"{2*KB*(T_SOURCE-T_SUB):.3f} eV per atom")
print(f"condensation heat {heat:.2f} W/m^2; warming {warming:.2f} K "
      f"(black, one side)")
print(f"front speed at {T_SUB:.0f} K {front(T_SUB):.1e} A/s; "
      f"1000 A takes {years:.1e} years")
print(f"front speed at {T_CVD:.0f} K {front(T_CVD):.2f} A/s")
print(f"front matches {SPEED:.1f} A/s growth at {T_front:.0f} K")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical or model values)
cohesive energy 4.6 eV; Debye temperature 640 K
electronic weight 9; atomic volume 20 A^3
amorphous excess: enthalpy 0.12 eV, entropy 0.2 k_B
substrate 500 K; growth speed 1.0 A/s
ordering: attempts 1e+13 1/s, barrier 2.4 eV, patch 10 atoms
front: prefactor 5e+16 A/s, barrier 2.7 eV
EVAPORATED SILICON
thermal energy kT 0.0431 eV; wavelength 0.147 A
crystal chemical potential -4.668 eV
vapour chemical potential -1.680 eV
arrival flux 0.050 atoms/(A^2 s)
effective pressure 1.69e-06 Torr
equilibrium pressure, crystal 1.30e-36 Torr
equilibrium pressure, amorphous 1.72e-35 Torr
pressure ratio amorphous/crystal 13.3
supersaturation 2.988 eV = 288 kJ/mol
amorphous excess 0.111 eV = 10.7 kJ/mol
free energy released as amorphous 2.876 eV
formal temperature limit, amorphous 1405 K
formal temperature limit, crystal 1435 K
BOX TEST
at 1300 K, amorphous pressure: box 1.4324e-07 Torr, formula 1.4324e-07 Torr
KINETIC CHOICE
layer thickness 2.71 A; burial time 2.71 s
ordering rate at 500 K 6.44e-12 1/s
ordering probability before burial at 500 K 1.7e-11
half-trapping temperature 890 K
same for barriers 2.2 and 2.6 eV: 816 and 964 K
net amorphous drive at 890 K 1.628 eV
disordered fraction there, barrier 2.2 eV: 8.3e-05
disordered fraction there, barrier 2.6 eV: 0.950
disordered fraction there at 10 A/s: 0.933
SILANE DEPOSITION
heat released 0.3 eV; entropy gain 0.9 meV/K
800 K, silane 0.20 Torr, hydrogen 0.02 Torr, 0.3 A/s
standard drive 1.020 eV; pressure term 0.885 eV
supersaturation 1.905 eV; amorphous excess 0.106 eV
hydrogen that stops amorphous 9.25e+03 Torr
hydrogen that stops crystal 2.00e+04 Torr
disordered fraction at burial 0.934
NEGLECTED EFFECTS
surface and interface cost 0.1 eV/A^2: 0.74 eV per atom in one layer
thickness repaying that cost 0.70 A
electronic weight: supersaturation higher by at most 0.095 eV
hot beam from 1800 K: extra kinetic energy 0.224 eV per atom
condensation heat 3.69 W/m^2; warming 0.13 K (black, one side)
front speed at 500 K 3.0e-11 A/s; 1000 A takes 1.0e+06 years
front speed at 800 K 0.49 A/s
front matches 1.0 A/s growth at 815 K
done: every assertion held
```
